Why small periodic cells bias ferroelectric stripe widths

**Q.** I simulate a ferroelectric that forms stripes of alternating polarization. When I change the length of my periodic cell, the stripe width changes too, although the material parameters are the same. Why?

**A.** The boundary condition is P(x + L) = P(x), where L is the cell length along the modulation. A regular pattern of period D satisfies it only if a whole number n of periods fits:

D = L/n, k = 2π/D = 2πn/L.

One period holds an up stripe and a down stripe of equal width, so the width is L/(2n). The material prefers some period D0, but the cell offers only L, L/2, L/3 and so on. In a short cell these values lie far apart, and usually none of them is D0. The stripes are then stretched if L/n > D0 and compressed if L/n < D0. The bias has no universal sign, and it vanishes when L = nD0.

**Q.** Could one stripe absorb the misfit while the others keep their preferred width?

**A.** Suppose that the periods d₁, …, dₙ differ slightly and that their energies simply add. Per unit cross-section the total is Σ dᵢf(dᵢ), where f(D) is the energy per volume of a uniform pattern. The second derivative of Df(D) is

(Df)'' = (f + Df')' = 2f' + Df''.

At D0 the slope f' vanishes and f'' is positive, so this equals D0f''(D0) > 0. The sum is convex there, and at fixed n and fixed Σ dᵢ = L it is lowest when all periods are equal. The misfit is shared. This argument holds for small, gradual differences in period, and only where Df(D) is convex; in the example below that is roughly 0.8D0 < D < 1.3D0.

**Q.** What sets D0 in a polarization-field model?

**A.** Take a bulk crystal with P perpendicular to the modulation direction x. Then P does not vary along its own direction and there is no bound charge. Without an applied field, a mean-field energy density that favours a modulation is

f = ⟨aP²/2 + bP⁴/4 − gP'²/2 + hP''²/2⟩, with b, g, h > 0.

The brackets are averages over x and primes are x-derivatives. The g term rewards variation and the h term penalizes rapid bending.

To compare periods, put x = Ds and p(s) = P(Ds), so that s runs from 0 to 1 over one period. Each x-derivative gives a factor 1/D:

F(p, D) = ∫₀¹ [ap²/2 + bp⁴/4 − g(p_s)²/(2D²) + h(p_ss)²/(2D⁴)] ds.

The relaxed energy f(D) is F minimized over the profile, keeping one up stripe and one down stripe per period. Describe the profile by amplitudes cᵢ, for instance of cosines, which also fixes its position. Then

df/dD = ∂F/∂D + Σ (∂F/∂cᵢ)(dcᵢ/dD).

The sum vanishes because the relaxed profile has ∂F/∂cᵢ = 0. The explicit derivative is

∂F/∂D = g∫(p_s)²ds/D³ − 2h∫(p_ss)²ds/D⁵.

Since ⟨P'²⟩ = ∫(p_s)²ds/D² and ⟨P''²⟩ = ∫(p_ss)²ds/D⁴, this becomes

df/dD = [g⟨P'²⟩ − 2h⟨P''²⟩]/D.

The preferred period therefore satisfies g⟨P'²⟩ = 2h⟨P''²⟩.

**Q.** My cell enforces a slightly wrong period. How does the energy error depend on the mismatch?

**A.** Let δ = L/n − D0. If f is smooth near D0, Taylor's theorem gives

f(D0 + δ) = f(D0) + f'(D0)δ + ½f''(D0)δ² + O(|δ|³).

The linear term is zero because D0 is an interior minimum. Hence

f(L/n) − f(D0) = ½f''(D0)(L/n − D0)² + O(|L/n − D0|³).

The minimum must be nondegenerate, f''(D0) > 0; otherwise the leading power is higher.

**Q.** The profile changes when the period changes. Doesn't that spoil the quadratic law?

**A.** It changes the coefficient, not the power. Let H be the matrix ∂²F/∂cᵢ∂cⱼ and v the vector ∂²F/∂cᵢ∂D. The condition ∂F/∂cᵢ = 0 holds at every D, so its total derivative vanishes:

H(dc/dD) + v = 0, hence dc/dD = −H⁻¹v.

Differentiating df/dD = ∂F/∂D once more gives

f'' = ∂²F/∂D² + vᵀ(dc/dD) = ∂²F/∂D² − vᵀH⁻¹v.

The explicit part follows from the powers of D:

∂²F/∂D² = −3g∫(p_s)²ds/D⁴ + 10h∫(p_ss)²ds/D⁶ = [−3g⟨P'²⟩ + 10h⟨P''²⟩]/D².

At D0 we may replace 10h⟨P''²⟩ by 5g⟨P'²⟩, which leaves

f''(D0) = 2g⟨P'²⟩/D0² − vᵀH⁻¹v.

For a stable profile H is positive, so relaxation can only lower the curvature.

**Q.** Can you give me that coefficient without a matrix?

**A.** Yes, if one harmonic dominates. For P = A cos kx the averages are ⟨P²⟩ = A²/2, ⟨P⁴⟩ = 3A⁴/8, ⟨P'²⟩ = k²A²/2 and ⟨P''²⟩ = k⁴A²/2. Therefore

f = rA²/4 + 3bA⁴/32, r(k) = a − gk² + hk⁴.

Setting df/dA = rA/2 + 3bA³/8 = 0 gives A² = −4r/(3b), which requires r < 0. Substitution yields

f = −r²/(3b) + r²/(6b) = −r²/(6b).

The lowest energy belongs to the most negative r. From dr/dk = −2gk + 4hk³ = 0 we get k0² = g/(2h). Completing the square,

r = r0 + h(k² − k0²)², r0 = a − g²/(4h).

In this approximation v = 0 at D0, because r is stationary in k. With ⟨P'²⟩ = k0²A²/2 the curvature is f''(D0) = gA²k0²/D0².

**Q.** Please put numbers in.

**A.** Take a = 2.0×10⁷ V m/C, b = 4.0×10⁹ V m⁵/C³, g = 3.0×10⁻¹⁰ V m³/C and h = 4.0×10⁻²⁸ V m⁵/C. Then k0² = 3.75×10¹⁷ m⁻² and 2π/k0 = 10.26 nm. Relaxation with higher harmonics gives nearly the same period:

D0 = 10.265 nm, width 5.13 nm, peak polarization 11.0 µC/cm².

The third harmonic has 0.3% of the amplitude of the first, so these are smooth stripes, not flat domains with thin walls. Their energy density is −342.5 µeV/nm³ relative to P = 0. The curvature is 80.45 µeV/nm⁵, which is 0.36% below its value for a profile p(s) held fixed.

For a period 5% too long, δ = 0.05 × 10.265 nm = 0.513 nm, and the quadratic law gives

½ × 80.45 × 0.513² ≈ 10.6 µeV/nm³.

The relaxed model gives 9.1 when stretched by 5% and 12.3 when compressed by 5%. In a test of the power, the mismatch was doubled from 0.1% to 0.2%. The error grew with exponent 1.996 for stretching and 2.004 for compression.

**Q.** Why is compression more expensive than stretching?

**A.** That is the cubic term. Write D = D0(1 + m), so k² = k0²/(1 + m)² = k0²(1 − 2m + 3m² − …). Then

(k² − k0²)² = k0⁴(−2m + 3m² − …)² = k0⁴(4m² − 12m³ + …).

To this order the energy error is proportional to r − r0, since f = −r²/(6b) and the term in (r − r0)² begins at m⁴. The ratio of the error to its quadratic estimate is therefore 1 − 3m + O(m²). At m = ±1% this predicts 0.97 and 1.03; the computed ratios are 0.411/0.424 = 0.97 and 0.437/0.424 = 1.03. At +40% the quadratic law fails badly: it gives 678 µeV/nm³, while the model gives 207.

**Q.** Which n is best for a given cell, and how large can the error become?

**A.** Counts n and n + 1 have equal energy when their values of r are equal. With k₁ = 2πn/L and k₂ = 2π(n + 1)/L,

−gk₁² + hk₁⁴ = −gk₂² + hk₂⁴.

Dividing by k₂² − k₁² gives k₁² + k₂² = g/h = 2k0². Hence, in the one-harmonic approximation,

L = D0√{[n² + (n + 1)²]/2}.

For n = 1 this is 1.581D0, as the relaxed model also gives to that accuracy. Just below this length one period is stretched by 58%; just above it, two periods are each compressed by 21%.

For large n the crossover lies near L = (n + ½)D0. The mismatch there is |δ| ≈ D0/(2n) ≈ D0²/(2L), so the largest error of the best count approaches

½f''(D0)[D0²/(2L)]² = f''(D0)D0⁴/(8L²).

The density error falls as 1/L², and the total error per cross-section, L times larger, as 1/L. At the crossover from 8 to 9 periods, L = 8.51D0, the model gives 14.4 µeV/nm³, which is 0.986 of this estimate. At the first crossover the ratio is 0.65, because the mismatch is no longer small.

**Q.** What happens in really short cells?

**A.** At L = 1.4D0 the cell supports one period, with stripes 7.19 nm wide instead of 5.13 nm. All 20 relaxations from small random fields ended there. Two periods would need D = 0.7D0 = 7.19 nm, which is below the shortest period with r < 0, 7.64 nm.

If L itself is below 7.64 nm, every allowed nonzero k has r > 0, and k = 0 has r = a > 0. The quadratic energy is then positive for every nonzero field, and so is the average of bP⁴/4, so P = 0 is the minimum. The cell has removed the stripes altogether.

**Q.** Will my simulation find the best n if I let it relax?

**A.** Not necessarily. At L = 6.4D0 the best count is 6, but 5, 6 and 7 are all local minima against every perturbation on the grid, apart from a rigid shift of the pattern, which costs no energy. Of 40 relaxations from noise, 30 ended with n = 6 and 10 with n = 7. The widths were 5.47 and 4.69 nm, and the errors 15.4 and 39.6 µeV/nm³. The same cell thus gives stretched or compressed stripes according to its starting field.

In relaxational dynamics, ∂P/∂t = −Γ δF/δP, where F here is the total energy and Γ > 0, a weak wave grows at the rate −Γr(k). From r(k), the rates for n = 6 and n = 7 are about 2% and 6% below the maximum, and that for n = 5 about 24% below. This probably explains why noise often selects 6 or 7 and did not select 5 here.

**Q.** Does the argument carry over to ferroelectric films with sharp domain walls?

**A.** Yes, if f(D) has a smooth minimum. For periods much shorter than the film thickness, a simple approximation is f = α/D + βD, with α from the walls and β from the stray field. Setting −α/D² + β = 0 gives D0 = √(α/β). Since α = βD0²,

f(D) − f(D0) = βD0²/D + βD − 2βD0 = β(D − D0)²/D.

Near D0 this is quadratic, with f''(D0) = 2β/D0. Equal energies for n and n + 1 require α/L = βL/[n(n + 1)], or L = D0√[n(n + 1)]. The crossover differs from that of the bulk model, but the quadratic law is the same.

**Q.** How close is your example to a real crystal?

**A.** Its coefficients are round values chosen for illustration, not a fit. Only the period and the temperature are meant to resemble those of Sn₂P₂Se₆, which has an incommensurate phase near 200 K with a modulation period of order 10 nm. Of the effects estimated below, warming and a tilt of the polarization change the energy most:

- With a rough slope da/dT = 1.6×10⁶ V m/(C K), warming by 5 K lowers the stripe energy gain by 39% but shifts D0 by only 0.02%. This small shift is a property of the model, in which k0² = g/(2h) does not depend on the amplitude. A term λP²P'²/2, left out here, acts on the period like replacing g by g − λA²/4 and makes it drift with temperature: for an illustrative λ = 10⁻⁹ V m⁷/C³ the same warming shifts D0 by 0.12%, and the shift grows with λ. The curvature, proportional to |r0| in the one-harmonic formula, falls by about 22%.
- A 1° tilt of P towards the modulation direction creates bound charge. With a background permittivity of 10, it lowers the energy gain by 18% and the curvature by about 9%.
- Rough estimates give 6% for the electrostrictive change of b and 8% of the energy gain for a sixth-order term evaluated on the unchanged profile (after relaxation that term lowers the gain by 7% and the curvature by 10%).
- If the lattice, with a spacing of roughly 0.7 nm, lengthened the period by half a spacing, the cost would be 1.3% of the energy gain.

Thermal energy at 210 K is 18 meV. For a 10 nm × 10 nm cross-section, the states n = 7 and n = 6 in the 6.4D0 cell differ by 159 meV. By this difference alone, equilibrium would favour n = 6. The difference says nothing about the barrier between the two states. Surfaces, dislocations and curved stripes are also left out.

**Q.** What should I do in practice?

**A.** Hold n fixed, vary L, relax the field at each length, and minimize the energy per volume. If the simulation has a lattice or couples to strain, change L by adding material and not by stretching the cell, because strain changes the coefficients. Do not minimize the energy per period, Df: its derivative at D0 is f(D0) + D0f'(D0) = f(D0), which is not zero here, so its error is linear in the mismatch. In this model you can also check that g⟨P'²⟩ = 2h⟨P''²⟩.

If L must stay fixed, the large-cell estimate tells you how long it should be. A short cell can still be accurate if L happens to lie close to a multiple of D0. With the coefficients of this example, to keep the error of the best count below 1% of the energy gain, about 3.4 µeV/nm³, without such matching, you need

L ≥ D0²√[f''/(8 × 3.4 µeV/nm³)] ≈ 180 nm,

or about 18 periods. This assumes that the run reaches the best n, so compare several starting fields. The numerical output below lists further cell lengths and mismatches.

Values computed for the example and the checks

```
Input a = 2.00e+07 V m/C; b = 4.00e+09 V m^5/C^3
Input g = 3.00e-10 V m^3/C; h = 4.00e-28 V m^5/C
Preferred period D0 = 10.265 nm; width = 5.132 nm
Peak polarization = 10.97 uC/cm2
Third/first harmonic amplitude = 0.00334
Minimum energy density = -342.50 ueV/nm3
Curvature = 80.451 ueV/nm5
Curvature lowered by profile response = 0.358 %
Error exponents, compressed/stretched = 2.0043/1.9957
Mismatch %, actual error, quadratic error (ueV/nm3):
  -20, 253.153, 169.527
  -10, 55.808, 42.382
  -5, 12.253, 10.595
  -1, 0.437, 0.424
  +1, 0.411, 0.424
  +5, 9.098, 10.595
  +10, 31.177, 42.382
  +20, 91.814, 169.527
  +40, 207.162, 678.107
Shortest cell with stripes = 7.642 nm
L/D0, L (nm), best n, width (nm), error (ueV/nm3):
  0.8, 8.21, 1, 4.106, 253.153
  1.0, 10.26, 1, 5.132, 0.000
  1.4, 14.37, 1, 7.185, 207.162
  1.7, 17.45, 2, 4.362, 138.440
  2.5, 25.66, 2, 6.415, 123.609
  6.4, 65.69, 6, 5.474, 15.363
Crossover n to n+1, L/D0, error (ueV/nm3), error/large-L law:
  1 to 2, 1.5809, 275.406, 0.6497
  2 to 3, 2.5494, 138.843, 0.8517
  4 to 5, 4.5276, 49.156, 0.9511
  8 to 9, 8.5147, 14.410, 0.9860
Locally stable counts at L/D0 = 6.4: [5, 6, 7]
From noise at L/D0 = 6.4: n, runs, width (nm), error (ueV/nm3):
  6, 30, 5.474, 15.363
  7, 10, 4.692, 39.601
From noise at L/D0 = 1.4: n=1 in 20 of 20 runs
From noise at L/D0 = 0.7: largest |P| = 1.6e-91 uC/cm2
Thermal energy at 210 K = 18.10 meV
n=7 minus n=6, 10 nm square section = 159.2 meV
Stripe energy gain in volume D0^3 = 370.4 meV
Rough da/dT = 1.6e+06 V m/(C K); warming = 5 K
Warming: period -0.0157 %, energy gain -39.3 %
Tilt 1 deg, permittivity 10: energy gain -18.1 %
Half-lattice shift 0.35 nm: error/energy gain = 1.30 %
Rough elastic modulus 50 GPa; Q = 0.05 m4/C2
Electrostrictive change of b, rough scale = 6.3 %
Rough sixth-order coefficient = 5.0e+10 V m^9/C^5
Sixth-order energy / stripe energy gain = 8.4 %
```
